\section*{Apparent thermal conductivity of a film with interface resistance}

Suppose that a film conducts heat so well that its temperature is the same throughout. It lies between a hot body and a cold body, and each of its two faces resists the passage of heat. The whole temperature difference $\Delta T$ then falls across the two interfaces. If their resistances, taken for unit area, add up to $R$, the heat flux is $q=\Delta T/R$. Someone who knows nothing of the interfaces, and who treats the film of thickness $d$ as a plain slab, would use the slab relation $q=k\,\Delta T/d$ and find
\begin{equation}
k=\frac{qd}{\Delta T}=\frac{d}{R}.
\end{equation}
The film conducts perfectly, yet the conductivity assigned to it is finite and proportional to its thickness. This number describes the interfaces and says nothing about the material between them.

A real film has a finite conductivity $\kappa$, and both effects act together. The question matters for the insulating films between the metal lines of a chip, which are thin and conduct heat poorly. Let the film occupy $0\le x\le d$, with the hot body at temperature $T_{\mathrm h}$ on the left and the cold body at $T_{\mathrm c}$ on the right. The film faces have temperatures $T_1$ at $x=0$ and $T_2$ at $x=d$, which need not equal those of the bodies they touch. The flux $q$ is the heat crossing unit area in unit time, counted positive towards increasing $x$. The apparent conductivity is defined by the full temperature difference between the bodies:
\begin{equation}
k_{\mathrm{app}}=\frac{qd}{\Delta T},\qquad \Delta T=T_{\mathrm h}-T_{\mathrm c}.
\label{def}
\end{equation}
Both bodies are taken as reservoirs, each at one uniform temperature. If part of the measured temperature difference falls inside the bodies, it has to be subtracted first.

The first thing to establish is that a single flux $q$ exists. Consider a slice of the film between $x$ and $x+\mathrm dx$, with heat capacity $c$ per unit volume and no heat source inside. Let heat flow along $x$ alone, so that nothing leaves through the sides. Per unit area, the slice gains $q(x)$ from the left and loses $q(x+\mathrm dx)$ to the right, so that
\begin{equation}
c\,\mathrm dx\,\frac{\partial T}{\partial t}=q(x)-q(x+\mathrm dx)
\quad\Longrightarrow\quad
c\,\frac{\partial T}{\partial t}=-\frac{\partial q}{\partial x}.
\label{balance}
\end{equation}
In the steady state the left side vanishes, and $q$ has the same value at every depth. An interface has no thickness in this description and stores no heat, so the same $q$ also passes through both interfaces.

Inside the film, Fourier's law holds:
\begin{equation}
q=-\kappa\frac{\mathrm dT}{\mathrm dx}.
\end{equation}
The minus sign states that heat flows towards lower temperature. For now $\kappa$ is the same at all positions and temperatures. Since $q$ and $\kappa$ are constant, so is the slope $\mathrm dT/\mathrm dx=-q/\kappa$, and the temperature profile is a straight line. Integration from $0$ to $d$ gives
\begin{equation}
T_2-T_1=-\frac{qd}{\kappa}
\quad\Longrightarrow\quad
T_1-T_2=q\,\frac{d}{\kappa}.
\label{film}
\end{equation}
At each interface the temperature jumps by an amount proportional to the flux. The factor of proportionality is the interface resistance:
\begin{equation}
T_{\mathrm h}-T_1=qR_1,\qquad T_2-T_{\mathrm c}=qR_2.
\label{jumps}
\end{equation}
Its unit is $\mathrm{m^2\,K/W}$, the same as that of $d/\kappa$. The sum of the three drops is the total difference, because the intermediate temperatures cancel:
\begin{align}
\Delta T&=(T_{\mathrm h}-T_1)+(T_1-T_2)+(T_2-T_{\mathrm c})\nonumber\\
&=q\left(R_1+\frac d\kappa+R_2\right)
=q\left(\frac d\kappa+R\right),\qquad R=R_1+R_2.
\label{sum}
\end{align}
Inserting this into the definition (\ref{def}), the flux cancels, and
\begin{equation}
k_{\mathrm{app}}=\frac{d}{d/\kappa+R}.
\label{main}
\end{equation}

For $\kappa\to\infty$ the term $d/\kappa$ disappears and the opening case $d/R$ returns. For $R=0$ the result is $\kappa$, as it must be. The reciprocal of (\ref{main}),
\begin{equation}
\frac1{k_{\mathrm{app}}}=\frac1\kappa+\frac Rd,
\label{recip}
\end{equation}
shows how the two contributions enter. Both terms on the right are positive, so $k_{\mathrm{app}}$ lies below $\kappa$ and also below $d/R$. The interface term carries a factor $1/d$ because the same fixed resistance is spread, by the definition of $k_{\mathrm{app}}$, over the thickness of the film.

The comparison of film and interfaces is easier with a length. Multiply numerator and denominator of (\ref{main}) by $\kappa$ and set $\ell=\kappa R$:
\begin{equation}
k_{\mathrm{app}}=\kappa\,\frac{d}{d+\ell},\qquad
\frac{\kappa-k_{\mathrm{app}}}{\kappa}=1-\frac{d}{d+\ell}=\frac{\ell}{d+\ell}.
\label{length}
\end{equation}
Since $\ell/\kappa=R$, a layer of film material of thickness $\ell$ has the same resistance as the two interfaces together. Heat therefore meets the resistance of a film of thickness $d+\ell$, while the apparent conductivity is computed with $d$. At $d=\ell$ exactly half of the intrinsic conductivity is seen.

Round model parameters of a size met in insulating films give a feeling for this length. Take $\kappa=0.3\ \mathrm{W/(m\,K)}$, $R_1=10\times10^{-9}$ and $R_2=20\times10^{-9}\ \mathrm{m^2\,K/W}$. Then $R=30\times10^{-9}\ \mathrm{m^2\,K/W}$ and
\begin{equation}
\ell=0.3\times30\times10^{-9}\ \mathrm m=9\ \mathrm{nm}.
\end{equation}
The apparent conductivity is $0.150\ \mathrm{W/(m\,K)}$ for a film of 9 nm, 0.231 for 30 nm, 0.275 for 100 nm and 0.297 for 1000 nm, in the same unit. The shortfall relative to $\kappa$ falls from 50\% through 23\% and 8.3\% to 0.9\%. The material is the same in all these films. The numerical output lists these values beside those from a solution of the heat balance on a grid, in which the face temperatures are unknowns and no resistances are added in series. The two agree.

For the 100 nm film under $\Delta T=10\ \mathrm K$, the separate drops can be followed. The film contributes $d/\kappa=333.3\times10^{-9}\ \mathrm{m^2\,K/W}$, the total is $363.3\times10^{-9}\ \mathrm{m^2\,K/W}$, and the flux is
\begin{equation}
q=\frac{10\ \mathrm K}{363.3\times10^{-9}\ \mathrm{m^2\,K/W}}=27.5\ \mathrm{MW/m^2}.
\end{equation}
By (\ref{jumps}) and (\ref{film}), the drops are 0.275 K at the hot interface, 9.174 K inside the film and 0.550 K at the cold interface. If the temperatures of the film faces themselves could be measured, the drop of 9.174 K would be used in place of 10 K, and $qd/(T_1-T_2)$ would return the intrinsic $0.300\ \mathrm{W/(m\,K)}$. The reduction thus comes from counting the jumps as part of the film.

Only the sum $R_1+R_2$ appears in (\ref{sum}), so exchanging the two interfaces leaves $q$ and $k_{\mathrm{app}}$ unchanged. It does change the temperature of the film. The profile is straight, so its mean lies halfway between the face temperatures:
\begin{equation}
\overline T-T_{\mathrm c}=qR_2+\frac12\,q\,\frac d\kappa .
\end{equation}
With the larger resistance on the cold side the mean is 5.14 K above the cold body, and after the exchange it is 4.86 K. A larger resistance on the cold side holds the heat back and keeps the film warmer.

Two limits of (\ref{length}) are useful for estimates. For a thick film, $d\gg\ell$, expansion of $1/(1+\ell/d)$ to first order gives
\begin{equation}
k_{\mathrm{app}}=\frac{\kappa}{1+\ell/d}\approx\kappa\left(1-\frac\ell d\right).
\end{equation}
The quality of this estimate follows from its ratio to the full formula:
\begin{equation}
\frac{\kappa(1-\ell/d)}{\kappa/(1+\ell/d)}
=\left(1-\frac\ell d\right)\left(1+\frac\ell d\right)
=1-\left(\frac\ell d\right)^2 .
\end{equation}
The estimate is slightly low, with a relative error of second order. At 1000 nm the ratio is 0.99992. The correction itself decreases only as $1/d$: to bring the shortfall down to a fraction $s$, (\ref{length}) requires $\ell=s(d+\ell)$, hence $d=\ell(1-s)/s$. For $s=1\%$ this is $99\,\ell$, or about 890 nm in the example.

For a thin film, $d\ll\ell$, the term $d$ in the denominator $d+\ell$ can be dropped, and $k_{\mathrm{app}}\approx\kappa d/\ell=d/R$. The ratio of this estimate to the full formula is
\begin{equation}
\frac{\kappa d/\ell}{\kappa d/(d+\ell)}=\frac{d+\ell}{\ell}=1+\frac d\ell .
\end{equation}
At 1 nm the estimate is 11\% too high relative to the formula. The intrinsic conductivity has dropped out of this estimate, and a measurement on such a film depends only weakly on $\kappa$: at 1 nm, doubling $\kappa$ at fixed $R$ would raise $k_{\mathrm{app}}$ by only 5\%. The limit belongs to the model, however. Fourier's law supposes that the carriers of heat are scattered many times on their way through the film. Where they cross it with little scattering, a local conductivity is no longer defined by the temperature slope, and the derivation loses its basis.

The fall of $k_{\mathrm{app}}$ towards zero must not be read as a fall of the heat flow. From (\ref{sum}), $q=\Delta T/(d/\kappa+R)$ grows as the film is made thinner and approaches the ceiling $\Delta T/R$. In the 9 nm film the total resistance is $(30+30)\times10^{-9}\ \mathrm{m^2\,K/W}$, and 10 K drive about $167\ \mathrm{MW/m^2}$ through it, six times the flux in the 100 nm film. The apparent conductivity is lower because the flux grows more slowly than $1/d$.

One film yields one number, $k_{\mathrm{app}}$, and (\ref{recip}) then fixes one combination of $\kappa$ and $R$. Films of different thickness separate them, provided that both quantities are the same in all the films. Define the total resistance
\begin{equation}
r(d)=\frac{d}{k_{\mathrm{app}}}=\frac d\kappa+R,
\label{line}
\end{equation}
which is a straight line in $d$ with slope $1/\kappa$ and intercept $R$. For two films, subtraction removes $R$:
\begin{equation}
r_2-r_1=\frac{d_2-d_1}{\kappa}
\quad\Longrightarrow\quad
\kappa=\frac{d_2-d_1}{r_2-r_1},\qquad R=r_1-\frac{d_1}{\kappa}.
\label{two}
\end{equation}
The films of 30 and 100 nm have $r_1=130.0\times10^{-9}$ and $r_2=363.3\times10^{-9}\ \mathrm{m^2\,K/W}$. Hence
\begin{align}
\kappa&=\frac{70\times10^{-9}}{233.3\times10^{-9}}\ \mathrm{W/(m\,K)}=0.300\ \mathrm{W/(m\,K)},\\
R&=(130.0-100.0)\times10^{-9}\ \mathrm{m^2\,K/W}=30.0\times10^{-9}\ \mathrm{m^2\,K/W}.
\end{align}

The intercept is more sensitive to errors than this clean arithmetic suggests. Eliminating $\kappa$ from (\ref{two}) gives
\begin{equation}
R=r_1-d_1\frac{r_2-r_1}{d_2-d_1}=\frac{d_2r_1-d_1r_2}{d_2-d_1}.
\end{equation}
An error $\delta r_1$ therefore changes $R$ by $d_2\,\delta r_1/(d_2-d_1)$. If $r_1$ is measured 1\% too high, $\delta r_1=1.3\times10^{-9}\ \mathrm{m^2\,K/W}$, and $R$ comes out too high by $1.3\times100/70=1.9$ in units of $10^{-9}\ \mathrm{m^2\,K/W}$. This is 6\% of $R$. The same error reduces $r_2-r_1$ by $1.3$ out of $233.3$ and raises $\kappa$ by only 0.6\%. In this example the slope is better determined than the intercept.

A straight line also does not prove that its intercept belongs to the interfaces. Let the conductivity depend on depth. The steady flux is still constant, and Fourier's law gives $\mathrm dT/\mathrm dx=-q/\kappa(x)$, so that the film drop becomes
\begin{equation}
T_1-T_2=q\int_0^d\frac{\mathrm dx}{\kappa(x)} .
\end{equation}
Suppose that a layer of fixed thickness $t$ was damaged during processing and has conductivity $\kappa'$, while the remaining $d-t$ keeps the value $\kappa$. Let there be no additional jump between the two parts. The integral is then $t/\kappa'+(d-t)/\kappa$, and
\begin{equation}
r(d)=\frac t{\kappa'}+\frac{d-t}{\kappa}+R
=\frac d\kappa+\left[R+t\left(\frac1{\kappa'}-\frac1\kappa\right)\right].
\end{equation}
This is again a straight line with slope $1/\kappa$. The layer is hidden in the intercept. For $t=5\ \mathrm{nm}$ and $\kappa'=0.15\ \mathrm{W/(m\,K)}$, the additional term is
\begin{equation}
5\times10^{-9}\,(6.67-3.33)\ \mathrm{m^2\,K/W}=16.7\times10^{-9}\ \mathrm{m^2\,K/W}.
\end{equation}
The two films now have total resistances of $146.7\times10^{-9}$ and $380.0\times10^{-9}\ \mathrm{m^2\,K/W}$. Their difference is still $233.3\times10^{-9}\ \mathrm{m^2\,K/W}$, and $\kappa$ is recovered correctly, but the intercept is $46.7\times10^{-9}$ in place of $30\times10^{-9}\ \mathrm{m^2\,K/W}$. More films would not expose the layer, as long as all of them are thicker than it: a third film of 300 nm was tested numerically and lies on the same line.

A conductivity that depends on temperature enters differently. Writing Fourier's law as $q\,\mathrm dx=-\kappa(T)\,\mathrm dT$ and integrating across the film gives
\begin{equation}
qd=\int_{T_2}^{T_1}\kappa(T)\,\mathrm dT=\overline\kappa\,(T_1-T_2),
\end{equation}
where $\overline\kappa$ is the average of $\kappa(T)$ between the face temperatures. Equation (\ref{main}) then holds with $\overline\kappa$ in place of $\kappa$. The face temperatures depend on $d$, $R_1$ and $R_2$, so $\overline\kappa$ may differ from film to film, and (\ref{line}) need not be straight. A small $\Delta T$ keeps this effect small when $\kappa(T)$ varies smoothly.

The steady state, finally, is a condition that can be checked in time. Integrating (\ref{balance}) over the film gives
\begin{equation}
q(0,t)-q(d,t)=\frac{\mathrm d}{\mathrm dt}\int_0^d c\,T\,\mathrm dx .
\end{equation}
While the film warms up, more heat enters than leaves, and the difference is stored. Let the 100 nm film start at the temperature of the cold body, with $c=1.5\ \mathrm{MJ/(m^3\,K)}$, and let the hot body be 10 K warmer from $t=0$ on. After 5 ns the inflow is 53.3 and the outflow $5.8\ \mathrm{MW/m^2}$. Put into (\ref{def}), these fluxes would give 0.53 and $0.06\ \mathrm{W/(m\,K)}$. The first exceeds even the intrinsic conductivity, which (\ref{recip}) forbids for a steady flux. After 20 ns the two fluxes are 29.5 and $25.6\ \mathrm{MW/m^2}$, and after 100 ns both are $27.5\ \mathrm{MW/m^2}$. The slowest relaxation time of this film between bodies of fixed temperature is 6.0 ns, and after many times that long the fluxes are steady. In a real measurement the heater has to warm up as well. Its heat capacity can make the approach to the steady state much slower, so the wait must be judged for the whole arrangement and not for the film alone.

\section*{Calculated quantities}
\begin{verbatim}
film conductivity kappa = 0.300 W/(m K)
hot interface R1 = 10.0 1e-9 m^2 K/W
cold interface R2 = 20.0 1e-9 m^2 K/W
total interface R = 30.0 1e-9 m^2 K/W
total temperature difference = 10.0 K
equivalent length kappa*R = 9.00 nm
d (nm) | k_app formula, k_app solved (W/(m K)) | shortfall (%)
     9 | 0.15000, 0.15000 | 50.00
    30 | 0.23077, 0.23077 | 23.08
   100 | 0.27523, 0.27523 | 8.26
   300 | 0.29126, 0.29126 | 2.91
  1000 | 0.29732, 0.29732 | 0.89
100 nm film: d/kappa = 333.33 1e-9 m^2 K/W
100 nm film: d/kappa + R = 363.33 1e-9 m^2 K/W
100 nm film: steady flux = 27.523 MW/m^2
100 nm film: hot jump = 0.2752 K
100 nm film: drop inside film = 9.1743 K
100 nm film: cold jump = 0.5505 K
flux*d/(drop inside film) = 0.3000 W/(m K)
mean film temperature above cold side = 5.1376 K
same, interfaces exchanged = 4.8624 K
thick estimate / solved k_app at 1000 nm = 0.999919
thin estimate / solved k_app at 1 nm = 1.1111
d/k_app at 30 nm = 130.00 1e-9 m^2 K/W
d/k_app at 100 nm = 363.33 1e-9 m^2 K/W
kappa from two films = 0.3000 W/(m K)
R from two films = 30.000 1e-9 m^2 K/W
damaged layer: 5.0 nm thick, 0.150 W/(m K)
damaged, d/k_app at 30 nm = 146.67 1e-9 m^2 K/W
damaged, d/k_app at 100 nm = 380.00 1e-9 m^2 K/W
damaged, kappa from two films = 0.3000 W/(m K)
damaged, intercept = 46.667 1e-9 m^2 K/W
heat capacity = 1.50 MJ/(m^3 K)
slowest relaxation time = 6.01 ns
5 ns: flux in 53.283, out 5.767 MW/m^2
20 ns: flux in 29.488, out 25.579 MW/m^2
100 ns: flux in 27.523, out 27.523 MW/m^2
\end{verbatim}
